\section*{Fluctuation density of states and the tunnelling pseudogap}

\paragraph{1. What is assumed.}
Above its transition temperature $T_c$ a superconductor has a pair potential $\Delta(\mathbf r,t)$ with zero mean and non-zero variance. We derive the change $\delta N(E)$ that this variance makes in the density of states of a thin film, and the resulting change $\delta G(V)$ in the conductance of a tunnel contact. We set $\hbar=k_B=1$ except where they are written, take $e>0$, and measure $E$ from the Fermi level. The film has thickness $d$, diffusion constant $D$ and normal density of states $N_0$ per spin and volume. We write $\nu=N_0d$ and $\epsilon=\ln(T/T_c)$. The premises are these.
\begin{enumerate}
\item[(i)] The film is a weak-coupling $s$-wave BCS superconductor with constant $N_0$, without magnetic field, other pair breaking or interactions besides pairing. It is dirty: the elastic scattering time obeys $T\tau\ll1$, and the disorder-averaged Green function obeys the Usadel equation.
\item[(ii)] The temperature lies in the range $0<\epsilon\ll1$. The film is thin, $D(\pi/d)^2\gg T$, and modes that vary across its thickness are dropped.
\item[(iii)] $\Delta$ is a classical Gaussian field in thermal equilibrium. The Green function is expanded to second order in $\Delta$, with $|\delta N|\ll N_0$.
\item[(iv)] The counter-electrode is a normal tip with constant density of states. Tunnelling is treated in lowest order with an energy-independent matrix element, and both electrodes are in equilibrium at $T$. The current is averaged over the fluctuations.
\end{enumerate}

\paragraph{2. How a pair potential with zero mean changes the spectrum.}
The retarded Usadel equation and its normalisation condition are
\begin{equation}
D\nabla\cdot(\hat g\nabla\hat g)=[-i\hat E\sigma_3+\hat\Delta,\hat g],\qquad \hat g^2=1,
\label{usadel}
\end{equation}
where $\sigma_3=\mathrm{diag}(1,-1)$, $\hat E=i\partial_t$ and
\begin{equation}
\hat g=\begin{pmatrix}g&f\\ \bar f&\bar g\end{pmatrix},\qquad
\hat\Delta=\begin{pmatrix}0&\Delta\\ \Delta^*&0\end{pmatrix}.
\end{equation}
Because $\Delta$ depends on time, each element carries two energies, and products include a sum over the intermediate energy. The normal state is $\hat g=\sigma_3$. The density of states is $N(E)=N_0\,\mathrm{Re}\langle g(E,E)\rangle$, where $g(E,E)$ is the part diagonal in energy.

Take one Fourier component $\Delta_{q\Omega}e^{i\mathbf q\cdot\mathbf r-i\Omega t}$, which connects the energies $E-\Omega$ and $E$. To first order the upper right element of Eq.~\eqref{usadel} reads $-Dq^2f=-i(2E-\Omega)f-2\Delta_{q\Omega}$. The lower left element gives the same equation for $\bar f$ with $\Delta_{q\Omega}^*$. Hence
\begin{equation}
f(E,E-\Omega)=\frac{2\Delta_{q\Omega}}{Dq^2-2iE+i\Omega},\qquad
\bar f(E-\Omega,E)=\frac{2\Delta_{q\Omega}^*}{Dq^2-2iE+i\Omega}.
\label{pair}
\end{equation}
Both average to zero. Their product does not, and it enters through the normalisation $g^2+f\bar f=1$, which gives $g=1-f\bar f/2$ to second order:
\begin{equation}
\delta g(E,E)=-\frac{2|\Delta_{q\Omega}|^2}{(Dq^2-2iE+i\Omega)^2}.
\label{dg}
\end{equation}
Products of different Fourier components vanish on averaging, since the equilibrium state is uniform and stationary. The denominator is a square and not a squared modulus, so the real part can have either sign. For $q=\Omega=0$ the correction is $|\Delta|^2/2E^2$, which is the second-order term of the BCS density of states $|E|/\sqrt{E^2-|\Delta|^2}$.

\paragraph{3. How strong the fluctuations are, and how long they live.}
Continue Eq.~\eqref{pair} to the Matsubara energies $\omega_n=2\pi T(n+\frac12)$ and $\omega_n+\Omega_m$, with $\Omega_m=2\pi Tm\ge0$. This gives $f=2\Delta/(2\omega_n+\Omega_m+Dq^2)$. The BCS gap equation with coupling constant $\lambda$ is $\Delta/\lambda=2\pi T\sum_{n\ge0}f$, and the definition of $T_c$ gives $1/\lambda=\epsilon+2\pi T\sum_{n\ge0}1/\omega_n$ with the same cutoff. The difference of the two sums converges, and the linearised gap equation becomes $K\Delta=0$ with
\begin{equation}
K=\epsilon+\psi\Bigl(\frac12+\frac{Dq^2+\Omega_m}{4\pi T}\Bigr)-\psi\Bigl(\frac12\Bigr),
\end{equation}
where $\psi$ is the digamma function. The quantity $\nu K$ is the inverse pair susceptibility: a static mode costs the free energy $\nu K|\Delta|^2$ per area. Return to real frequency by $\Omega_m\to-i\Omega$ and expand for $Dq^2,|\Omega|\ll T$, using $\psi'(\frac12)=\pi^2/2$:
\begin{equation}
K=\epsilon+\xi^2q^2-\frac{i\pi\Omega}{8T},\qquad \xi^2=\frac{\pi D}{8T}.
\label{kernel}
\end{equation}
The zero of $K$ lies at $\Omega=-i\Gamma_q$, so a mode relaxes at the rate
\begin{equation}
\Gamma_q=\Gamma_0+Dq^2,\qquad \Gamma_0=\frac{8T\epsilon}{\pi}.
\end{equation}
For $\xi^2q^2\ll1$ this rate is much less than $T$, in agreement with the classical treatment in (iii). The classical fluctuation--dissipation theorem gives the spectral density of $\langle\Delta\Delta^*\rangle$:
\begin{equation}
S(q,\Omega)=\frac{2T}{\Omega}\,\mathrm{Im}\frac1{\nu K}
=\frac{T}{\nu(\epsilon+\xi^2q^2)}\,\frac{2\Gamma_q}{\Omega^2+\Gamma_q^2}.
\label{spectrum}
\end{equation}
The last factor integrates to one with the measure $d\Omega/2\pi$, and the first is the equipartition variance. We define the model by using Eq.~\eqref{spectrum} at all $q$ and $\Omega$. Comments 5 and 9 identify the results that come from the range in which it was derived.

\paragraph{4. Why the motion of the fluctuations has to be kept.}
Averaging Eq.~\eqref{dg} over all components gives
\begin{equation}
\frac{\delta N(E)}{N_0}=-2\,\mathrm{Re}\int\frac{d^2q}{(2\pi)^2}\int\frac{d\Omega}{2\pi}\,
\frac{S(q,\Omega)}{(Dq^2-2iE+i\Omega)^2}.
\end{equation}
The double pole at $\Omega=2E+iDq^2$ lies in the upper half plane. Close the contour in the lower half plane, where the single pole is that of $S$ at $\Omega=-i\Gamma_q$. Its residue replaces $i\Omega$ by $\Gamma_q$:
\begin{equation}
\frac{\delta N(E)}{N_0}=-2\,\mathrm{Re}\int\frac{d^2q}{(2\pi)^2}\,
\frac{T}{\nu(\epsilon+\xi^2q^2)}\,\frac1{(a_q-2iE)^2},
\label{dos}
\end{equation}
with $a_q=\Gamma_0+2Dq^2$. One term $Dq^2$ in $a_q$ comes from the diffusion of the electron pair, and $\Gamma_0+Dq^2$ comes from the decay of the field. If $\Gamma_q$ were left out of $a_q$, the integrand at $E=0$ would grow as $q^{-4}$ at small $q$ and the integral would diverge. The finite lifetime of the fluctuations thus sets both the depth and the width of the dip.

\paragraph{5. Where $\mathrm{Gi}/\epsilon^2$ and the scale $T\epsilon$ come from.}
Put $\xi^2q^2=\epsilon u$, so that $d^2q/(2\pi)^2=\epsilon\,du/4\pi\xi^2$ after the angular integration. Then $a_q-2iE=\Gamma_0(1+2u-iw)$, with
\begin{equation}
w=\frac{E}{E_0},\qquad E_0=\frac{\Gamma_0}{2}=\frac4\pi k_BT\epsilon .
\end{equation}
We define the Ginzburg number of the film by
\begin{equation}
\mathrm{Gi}=\frac{7\zeta(3)}{32\pi^3\nu T\xi^2}=\frac{7\zeta(3)}{2\pi^4}\,\frac{e^2R_s}{\hbar}.
\label{gi}
\end{equation}
The second form follows from Eq.~\eqref{kernel} and the Einstein relation $1/R_s=2e^2\nu D$ for the normal sheet resistance $R_s$. Equation~\eqref{dos} becomes
\begin{equation}
\frac{\delta N(E)}{N_0}=-A\,\Phi(w),\qquad
A=\frac{T}{2\pi\nu\xi^2\Gamma_0^2}=\frac{\pi^4}{28\zeta(3)}\,\frac{\mathrm{Gi}}{\epsilon^2},
\label{scaling}
\end{equation}
\begin{equation}
\Phi(w)=\mathrm{Re}\int_0^\infty\frac{du}{(1+u)(1+2u-iw)^2}.
\label{phiint}
\end{equation}
The two powers of $1/\epsilon$ are those of $\Gamma_0^{-2}$; the factor $\epsilon$ of the measure cancels against the variance. With $s=1-iw$ the integrand splits into
\begin{equation}
\frac1{(2-s)^2}\Bigl[\frac1{1+u}-\frac2{2u+s}\Bigr]+\frac{2}{(2-s)(2u+s)^2},
\end{equation}
whose integral is $\ln(s/2)/(2-s)^2+1/[s(2-s)]$, with the principal logarithm. Its real part is
\begin{equation}
\Phi(w)=\frac1{1+w^2}+\frac{(1-w^2)\ln\bigl(\frac12\sqrt{1+w^2}\bigr)-2w\arctan w}{(1+w^2)^2}.
\label{phi}
\end{equation}
This function is even. It is largest at $w=0$, because $|1+2u-iw|\ge1+2u$ in Eq.~\eqref{phiint}. The density of states is therefore lowest at the Fermi level, where
\begin{equation}
\frac{\delta N(0)}{N_0}=-\frac{\pi^4(1-\ln2)}{28\zeta(3)}\,\frac{\mathrm{Gi}}{\epsilon^2}
=-0.888\,\frac{\mathrm{Gi}}{\epsilon^2}.
\label{depth}
\end{equation}
Premise (iii) thus requires $\mathrm{Gi}\ll\epsilon^2$. Numerically, Eq.~\eqref{phi} shows that $\delta N$ changes sign at $|E|=2.28\,E_0$ and has maxima at $|E|=4.28\,E_0$. The integral \eqref{phiint} converges at $u$ of order $1+|w|$. For $|E|\ll T$ this means $\xi^2q^2\ll1$, inside the range of Eq.~\eqref{kernel}.

\paragraph{6. Where the missing states go.}
For any $a>0$,
\begin{equation}
\int_{-\infty}^\infty\frac{dE}{(a-2iE)^2}=\Bigl[\frac1{2i(a-2iE)}\Bigr]_{-\infty}^{\infty}=0 .
\end{equation}
The integral of the modulus is $\pi/2a$. Inserted in Eq.~\eqref{dos}, it leads to the convergent integral $\int_0^\infty du/[(1+u)(1+2u)]$, so Fubini's theorem allows the integrations over $E$ and $q$ to be exchanged. Hence
\begin{equation}
\int_{-\infty}^\infty\delta N(E)\,dE=0 .
\label{sumrule}
\end{equation}
The states removed from the dip reappear in positive wings. For $|w|\gg1$, Eq.~\eqref{phi} gives $\Phi\simeq[1-\ln(|w|/2)]/w^2$, that is,
\begin{equation}
\frac{\delta N(E)}{N_0}\simeq\frac{4\pi^2}{7\zeta(3)}\,\mathrm{Gi}\,\frac{T^2}{E^2}
\Bigl[\ln\frac{|E|}{2E_0}-1\Bigr],\qquad |E|\gg E_0 .
\label{wings}
\end{equation}
The powers of $\epsilon$ have cancelled between $A$ and $E_0^2$, and the wings depend on $\epsilon$ through the logarithm alone.

\paragraph{7. Why the contact does not see $1/\epsilon^2$, or even $1/\epsilon$.}
Let $G_n$ be the conductance without fluctuations, $n_F$ the Fermi function, and $eV$ the Fermi level of the tip relative to that of the film. By premise (iv) the current is
\begin{equation}
I=\frac{G_n}{e}\int dE\,\frac{N(E)}{N_0}\,[n_F(E-eV)-n_F(E)] .
\end{equation}
Differentiating with respect to $V$ and subtracting $G_n$ gives
\begin{equation}
\frac{\delta G(V)}{G_n}=\int dE\,\frac{\delta N(E)}{N_0}\,k(E-eV),\qquad
k(E)=\frac1{4T\cosh^2(E/2T)} .
\label{conv}
\end{equation}
The kernel $k$ has unit area and a width of order $T$, whereas the dip has a width of order $T\epsilon$. The dip alone has an area of order $AE_0\sim\mathrm{Gi}\,T/\epsilon$ and would contribute a term of order $\mathrm{Gi}/\epsilon$ to Eq.~\eqref{conv}. The sum rule removes this term, because it allows any constant to be subtracted from $k$. At zero bias subtract $k(0)=1/4T$:
\begin{equation}
\frac{\delta G(0)}{G_n}=-\frac1{4T}\int dE\,\frac{\delta N(E)}{N_0}\tanh^2\frac{E}{2T}.
\label{subtracted}
\end{equation}
The new weight vanishes as $E^2$ in the dip and reaches order one at $|E|\sim T$. There $\delta N/N_0$ is positive and of order $\mathrm{Gi}\ln(1/\epsilon)$ by Eq.~\eqref{wings}. The zero-bias conductance is thus lowered by the states that have been moved out of the thermal window. The next two comments find the coefficient and the dependence on bias.

\paragraph{8. Where the polygamma function comes from.}
The energy dependence of each mode can be written as a time integral, and the Fourier transform of the thermal kernel is a standard integral:
\begin{equation}
\frac1{(a-2iE)^2}=\int_0^\infty dt\,t\,e^{-(a-2iE)t},\qquad
\int dE\,k(E)\,e^{2iEt}=\frac{2\pi Tt}{\sinh2\pi Tt}.
\end{equation}
Combine the two, shift $E$ by $eV$, and expand $1/\sinh2\pi Tt=2\sum_{n\ge0}e^{-2\omega_nt}$. Each term is an integral of $t^2$ times an exponential, so that
\begin{equation}
\int dE\,\frac{k(E-eV)}{(a-2iE)^2}
=\sum_{n\ge0}\frac{8\pi T}{(2\omega_n+a-2ieV)^3}
=-\frac1{(4\pi T)^2}\,\psi''\Bigl(\frac12+\frac{a-2ieV}{4\pi T}\Bigr).
\label{thermal}
\end{equation}
The last step uses $\psi''(z)=-2\sum_{n\ge0}(n+z)^{-3}$. The rate $a$ now stands beside $2\omega_n\ge2\pi T$, so the denominator stays finite when $a$ goes to zero.

Insert Eq.~\eqref{dos} in Eq.~\eqref{conv} and put $x=\xi^2q^2$ and $v=eV/2\pi T$. Then $a_q/4\pi T=2(\epsilon+2x)/\pi^2$. The two minus signs cancel, and the prefactor is
\begin{equation}
\frac2{(4\pi T)^2}\,\frac{T}{4\pi\nu\xi^2}=\frac1{32\pi^3\nu T\xi^2}=\frac{\mathrm{Gi}}{7\zeta(3)} .
\end{equation}
The conductance of the model is therefore
\begin{equation}
\frac{\delta G(V)}{G_n}=\frac{\mathrm{Gi}}{7\zeta(3)}\int_0^\infty\frac{dx}{\epsilon+x}\,
\mathrm{Re}\,\psi''\Bigl(\frac12+\frac{2(\epsilon+2x)}{\pi^2}-iv\Bigr).
\label{full}
\end{equation}

\paragraph{9. Where the logarithm comes from, and what it leaves out.}
Split the integral at $x=1$. The series $\psi'''(z)=6\sum_{n\ge0}(n+z)^{-4}$ shows that $|\psi'''(z)|\le\psi'''(\frac12)=\pi^4$ for $\mathrm{Re}\,z\ge\frac12$. Dropping the shift $2(\epsilon+2x)/\pi^2$ therefore changes $\psi''$ by at most $2\pi^2(\epsilon+2x)$. Since $\epsilon+2x\le2(\epsilon+x)$, it changes the integral over $0<x<1$ by at most $4\pi^2$. What remains of that part is $\mathrm{Re}\,\psi''(\frac12-iv)$ times
\begin{equation}
\int_0^1\frac{dx}{\epsilon+x}=\ln\frac1\epsilon+\ln(1+\epsilon).
\end{equation}
For $x>1$ the modulus of the integrand is at most $|\psi''(\frac12+4x/\pi^2)|/x$. This bound falls as $x^{-3}$ and contains neither $\epsilon$ nor $v$. Hence
\begin{equation}
\frac{\delta G(V)}{G_n}=\frac{\mathrm{Gi}}{7\zeta(3)}
\Bigl[\ln\frac1\epsilon\;\mathrm{Re}\,\psi''\Bigl(\frac12-\frac{ieV}{2\pi k_BT}\Bigr)+O(1)\Bigr],
\label{result}
\end{equation}
where $O(1)$ stays bounded as $\epsilon\to0$, uniformly in $V$. The result holds under premises (i)--(iv), with $\sqrt{\mathrm{Gi}}\ll\epsilon\ll1$.

The logarithm is collected from $\epsilon\ll x\ll1$, where Eq.~\eqref{spectrum} was derived. It is the logarithm of the variance of these modes, since the first factor of Eq.~\eqref{spectrum} integrates to $(T/4\pi\nu\xi^2)\ln(1/\epsilon)$ over that range. The bounded term receives contributions from $x\sim1$, so its value belongs to the model that extends Eq.~\eqref{spectrum} to all modes.

\paragraph{10. Why the maxima lie near $eV=\pm\pi k_BT$.}
The bias dependence of the logarithmic term is the even function $P(v)=\mathrm{Re}\,\psi''(\frac12-iv)$. Every term of its series has its largest modulus at $v=0$, where all terms are negative. Zero bias is therefore the absolute minimum, with $P(0)=-14\zeta(3)$, and to logarithmic accuracy
\begin{equation}
\frac{\delta G(0)}{G_n}=-2\,\mathrm{Gi}\,\ln\frac1\epsilon .
\label{zero}
\end{equation}
This dip is the tunnelling pseudogap. To locate its edges, differentiate the series and put $\theta_n=\arctan[v/(n+\frac12)]$:
\begin{equation}
P'(v)=\mathrm{Im}\,\psi'''\Bigl(\frac12-iv\Bigr)
=6\sum_{n\ge0}\frac{\sin4\theta_n}{[(n+\frac12)^2+v^2]^2}.
\end{equation}
For $0<v<\frac12$ every angle is below $\pi/4$, so $P$ rises. The term $n=0$ changes sign at $v=\frac12$, which is $eV=\pi T$. The other terms are still positive there and move the maximum to a higher bias. The numerical root is $v_m=0.512$, so the maxima lie at $\pm V_m$ with
\begin{equation}
eV_m=1.02\,\pi k_BT .
\label{peak}
\end{equation}
Their height is 0.209 times the depth of the dip. The maxima of $\delta N$ move towards the Fermi level in proportion to $\epsilon$, while those of the logarithmic term in $\delta G$ stay at a bias fixed by the temperature. Because $k$ has unit area, Eqs.~\eqref{sumrule} and \eqref{conv} also give $\int\delta G\,dV=0$.

\paragraph{11. Numbers for a scanning tunnelling microscope on a film.}
Take a model film that stands for a TiN layer under a normal tip. Its parameters are all assumed, and the results are those of the model: $T_c=4$~K, $R_s=20\ \Omega$, $d=10$~nm, $D=4$~cm$^2$/s and $\tau=1$~fs. At $T=4.2$~K we have $\epsilon=0.0488$ and $\xi=16.9$~nm, and Eq.~\eqref{gi} gives $\mathrm{Gi}=2.10 \times 10^{-4}$. The parameters that enter premises (i)--(iii) are
\begin{equation}
\frac{k_BT\tau}{\hbar}=5.5 \times 10^{-4},\qquad
\frac{\pi^2\hbar D}{d^2k_BT}=72,\qquad
\frac{\mathrm{Gi}}{\epsilon^2}=0.088.
\end{equation}
By Eq.~\eqref{depth} the density of states at the Fermi level is lowered by 7.84\%. The energy scale is $E_0=0.0225$~meV. The correction changes sign at $\pm0.0513$~meV and has its maxima at $\pm0.0963$~meV.

The logarithmic term of the conductance, Eq.~\eqref{zero}, gives a zero-bias dip of 0.127\%. By Eq.~\eqref{peak} its maxima lie at $\pm1.16$~mV, where the conductance is raised by 0.0265\%.

Here $\ln(1/\epsilon)=3.02$, and the effect of the bounded term is found by integrating Eq.~\eqref{full} numerically. The dip is then 0.0841\% and the excess at $V_m$ is 0.0113\%. The slope of this curve is positive at $eV=\frac65\pi k_BT$ and negative at $eV=\frac75\pi k_BT$, so it has a maximum between 1.36 and 1.59~mV. In the model the relative dip recorded by the tip is smaller than that in the density of states by a factor of 93, and this conductance maximum lies at more than ten times the energy of the maximum of $\delta N$.